# Stability Fields of Three Polymorphs with Linear Gibbs Energies, part 2

Polymorphs $i=1,2,3$ of a crystal have Gibbs energies per formula unit

$$G_i(T,P)=E_i-TS_i+PV_i ,\qquad (1)$$

with constant $E_i$, $S_i$, $V_i$. A phase is stable where its Gibbs energy is strictly lower than that of every other listed phase; these points form its field. The unrestricted plane contains all real $T$ and $P$; negative $P$ means tension.

Let $q_i=(S_i,V_i)$, $a_i=E_i-E_1$, $s_i=S_i-S_1$, $v_i=V_i-V_1$. The theorem says that each phase is stable somewhere in this plane if the $q_i$ are not collinear, that is, if

$$D\equiv s_2v_3-s_3v_2\neq0. \qquad (3)$$

There is then one triple point,

$$T^*=\frac{a_2v_3-a_3v_2}{D},\qquad P^*=\frac{a_2s_3-a_3s_2}{D}. \qquad (6)$$

For cyclic $(i,j,k)$, the displacement from it that makes phase $i$ lowest by $\varepsilon>0$ is

$$\delta_i=\varepsilon\,d_i,\qquad d_i=\frac{1}{D}\,(V_j-V_k,\;S_j-S_k). \qquad (7)$$

The field of phase $i$ is the open wedge spanned from the triple point by $-d_j$ and $-d_k$.

Part (f) treated collinear points, with $q_2=(1-\lambda)q_1+\lambda q_3$, $0\leq\lambda\leq1$ and $q_1\neq q_3$:

$$(1-\lambda)(G_1-G_2)+\lambda(G_3-G_2)=c,\qquad c=(1-\lambda)E_1+\lambda E_3-E_2. \qquad (10)$$

Phase 2 is never lowest by more than $c$. For $0<\lambda<1$ this bound is reached where $G_1=G_3$. Phase 2 has a field if and only if $c>0$.

The example has monoclinic M, polar orthorhombic O and tetragonal T, numbered in that order; the subscript $\mathrm T$ denotes the tetragonal phase. The rough inputs, in the regime of hafnia, are per formula unit and relative to M:

| Phase | $E$ (meV) | $S$ (meV/K) | $V$ (Å$^3$) |
|---|---:|---:|---:|
| M | 0 | 0 | 0 |
| O | 65 | 0.012 | −1.30 |
| T | 150 | 0.075 | −1.70 |

Here $D=0.0771$ meV Å$^3$/K, the numerator of $T^*$ is $-110.5+195$, and the triple point is at 1096 K and 6.39 GPa. 1 GPa is 6.2415 meV/Å$^3$.

Part (g) now asks what survives when temperature must be positive, or when the pressure is fixed at zero.

**Solution.** First keep the half plane $T>0$ and leave $P$ free. A point in the field of phase $i$ has the temperature

$$T=T^*+\alpha t_j+\beta t_k,\qquad \alpha,\beta>0,$$

where the temperature components of $-d_j$ and $-d_k$ are

$$t_j=\frac{V_i-V_k}{D},\qquad t_k=\frac{V_j-V_i}{D}.$$

If $T^*>0$, small $\alpha$ and $\beta$ keep the temperature positive, and every phase survives. If $T^*\leq0$ but one of $t_j,t_k$ is positive, a large coefficient for that direction and a small one for the other again give $T>0$. If $T^*\leq0$ and neither component is positive, every point of the field has $T\leq0$. Phase $i$ therefore survives if and only if $T^*>0$ or at least one of $t_j,t_k$ is positive.

When a phase is lost, $V_i-V_k$ and $V_j-V_i$ both have the sign opposite to $D$ or are zero. The volume $V_i$ then lies between $V_j$ and $V_k$, or equals one of them. If the three volumes differ, the phases of largest and smallest volume survive, since they win at sufficiently negative and sufficiently positive pressure. The phase at risk is the one of intermediate volume. In the example that is O. It survives because $195-110.5$, the numerator of $T^*$, is positive.

Fixing the pressure is a stronger restriction. At $P=0$ the volumes drop out of (1), and the phases are described by their entropies alone. Three numbers on an axis are collinear, so the reasoning of part (f) applies with $q_i$ replaced by $S_i$. The entropy of O lies between those of M and T, with

$$\lambda=\frac{0.012}{0.075}=0.16 .$$

The largest margin O can reach at zero pressure is

$$c=0.16\times150-65=24-65=-41\ \text{meV}.$$

The negative sign means that O lies at least 41 meV above the lowest phase. This least excess occurs where M and T are equal, at $T=150/0.075=2000$ K. A direct search over $T\geq0$ at $P=0$, using the Gibbs energies themselves, found the same 41.00 meV.

At 300 K and zero pressure the lowest phase is M, and the excess of O is

$$G_{\mathrm O}-G_{\mathrm M}=65-0.012\times300=61.4\ \text{meV}.$$

To bring O level with M at this temperature, the pressure must satisfy $(1.30\ \text{Å}^3)\,P=61.4$ meV, which gives 7.57 GPa.

The theorem and these numbers are compatible. Each phase has a field in the plane, but a heating experiment at zero pressure follows a single line, and that line passes from M to T without entering the field of O.

### (h) An antipolar orthorhombic phase A is added. Can O still be stable somewhere?

Take $E_{\mathrm A}=35$ meV, $S_{\mathrm A}=0.008$ meV/K and $V_{\mathrm A}=-1.35$ Å$^3$, again relative to M and again rough.

**Solution.** Consider a fourth phase whose point lies in the triangle of three others:

$$q_4=\sum_{i=1}^3w_iq_i,\qquad w_i\geq0,\qquad \sum_{i=1}^3w_i=1 .$$

As in (10), the terms in $T$ and $P$ cancel from the weighted sum of gaps:

$$\sum_{i=1}^3w_i(G_i-G_4)=\sum_{i=1}^3w_iE_i-E_4\equiv c_4. \qquad (11)$$

The smallest of the three gaps cannot exceed their weighted mean, so phase 4 is never lowest by more than $c_4$. At the triple point of the other three phases all gaps are equal, and each then equals $c_4$. The bound is reached there. If $c_4\leq0$, phase 4 is strictly stable nowhere in the unrestricted plane.

For the polar phase, solving $q_{\mathrm O}=w_{\mathrm M}q_{\mathrm M}+w_{\mathrm A}q_{\mathrm A}+w_{\mathrm T}q_{\mathrm T}$ with weights that sum to one gives

$$w_{\mathrm M}=0.0542,\qquad w_{\mathrm A}=0.8796,\qquad w_{\mathrm T}=0.0662 .$$

The entropy and volume are reproduced:

$$0.8796(0.008)+0.0662(0.075)\approx0.012,$$

$$0.8796(-1.35)+0.0662(-1.70)\approx-1.30 .$$

All weights are positive, so O lies inside the triangle. To appear beside M, A and T it would need an energy below

$$0.8796\times35+0.0662\times150\approx40.7\ \text{meV}.$$

Its assumed energy is 65 meV. The excess is at least 24.3 meV everywhere in the plane, and this smallest value is reached at the M–A–T triple point, near 1631 K and 2.6 GPa. One added competitor has removed the whole field of O. This does not contradict the theorem, which concerns three phases.

There is a complementary statement for any finite number of phases. If $q_4$ lies outside the convex hull of the other points, a straight line separates it strictly from that hull. One can then choose a direction $(\tau,p)$ in the temperature–pressure plane such that

$$-S_4\tau+V_4p<-S_i\tau+V_ip\qquad\text{for every }i\neq4 .$$

Moving a distance $R$ in this direction adds to each gap $G_i-G_4$ a positive amount proportional to $R$. For large $R$ this outweighs any finite energy difference, and phase 4 becomes stable. In a non-degenerate triangle no vertex lies in the hull of the other two, which gives a second proof of the original theorem.

The weight $w_{\mathrm M}=0.0542$ also says how robust the exclusion is. It is the distance of O from the side A–T as a fraction of the distance of M from that side. O is therefore close to an edge, and a modest change in the rough entropies or volumes could move it outside. The weight $w_{\mathrm T}=0.0662$ is nearly as small, so O is also close to the side M–A. Outside the triangle O would regain a field, but perhaps a remote one: with $S_{\mathrm O}=0.007$ meV/K or with $V_{\mathrm O}=-1.40$ Å$^3$ the field lies wholly at negative temperature, and with $V_{\mathrm O}=-1.50$ Å$^3$ its positive-temperature part begins near 29 GPa. This last figure belongs to the linear model only. The compression term of part (i) grows as $P^2$ and is about 20 times larger there than at the M–O–T triple point, enough to shift, shrink or remove this field, depending on the bulk modulus assumed for A. Real hafnia also takes a much denser cotunnite-type phase near 15 GPa. Adding such a phase to the linear list, 3.5 to 4.3 Å$^3$ denser than M and level with A at 14.5 GPa and 300 K, removes this positive-temperature field altogether. Suppose that the M weight becomes $-\eta$ with small $\eta>0$, the other two weights stay positive, and $c_4$ remains negative. Where O is stable all gaps are positive, and (11) requires

$$-\eta\,(G_{\mathrm M}-G_{\mathrm O})<c_4,
\qquad\text{so}\qquad
G_{\mathrm M}-G_{\mathrm O}>\frac{|c_4|}{\eta}.$$

For small $\eta$ the field begins where M is already very unfavourable, far from the conditions in which a memory capacitor works.

### (i) How large are the effects left out, and what follows for a hafnia capacitor?

**Solution.** Consider first the bulk crystal. With a constant bulk modulus $B_i$ and small compression, the volume is $V_i(1-P/B_i)$, where $V_i$ now means the full volume. Since $\partial G_i/\partial P$ is the volume, integration from zero pressure adds $-V_iP^2/(2B_i)$ to $G_i$. Take 34.5 Å$^3$ for M and rough moduli of 190, 220 and 200 GPa for M, O and T. At the M–O–T triple point this correction raises O by 3.9 meV and T by 2.2 meV relative to M.

Constant entropy differences also fail at low temperature, where they should vanish for ordered crystals. Three atoms per formula unit have nine vibrational modes. If each phase is given one mean quantum $\hbar\omega_i$, its vibrational free energy is

$$F_i=9\left[\frac{\hbar\omega_i}{2}+k_BT\ln\!\left(1-e^{-\hbar\omega_i/k_BT}\right)\right].$$

At high temperature $F_i\approx9k_BT\ln(\hbar\omega_i/k_BT)$. The difference from M is then $9k_BT\ln(\omega_i/\omega_{\mathrm M})$, which equals $-TS_i$ if $\omega_i=\omega_{\mathrm M}e^{-S_i/9k_B}$. With 40 meV for M, replacing the linear law by $F_i$ changes the O–M difference at 300 K by −0.7 meV and the T–M difference by −3.9 meV. These digits belong to the single-quantum model. A spread of frequencies with the same logarithmic mean and the same high-temperature entropies gives about −0.2 to −1.5 meV for O and −1 to −8 meV for T, depending on whether the low or the high modes soften.

Unequal thermal expansion couples temperature and pressure. An extra volume expansion coefficient $\alpha$ of the tetragonal phase adds $PV_{\mathrm T}\alpha T$ to its Gibbs energy. For an assumed $\alpha=10^{-5}$ K$^{-1}$ this is 14 meV at the triple point, the largest of these three effects there for T. Including all three moves the triple point from 1096 K and 6.39 GPa to 1334 K and 6.52 GPa. This rise of about 22% is not a reliable correction. Expansion also lowers each Gibbs energy by $B_iV_i\alpha_i^2T^2/2$, with $\alpha_i$ the full expansion coefficient of phase $i$, and that term has been left out. If M and O expand by $2.5\times10^{-5}$ K$^{-1}$ and T by $3.5\times10^{-5}$ K$^{-1}$, it changes the T–M difference at the triple point by about −15 meV and nearly cancels the pressure term, which is about +12.5 meV once M also expands. The triple point then lies near 1070 K with unchanged inputs, or near 1570 to 1690 K if the entropy or energy of T is refitted to keep the M–T transition at 2000 K. The location is uncertain by several hundred kelvin.

With curved differences the global proof no longer holds, since the map from $(T,P)$ to the two gaps need not reach every pair of values. A local version remains. If the gaps are smooth, a triple point exists, and the entropies and volumes there are not collinear, the map can be inverted near that point, and all three fields meet there.

A capacitor adds an electric field $\mathcal E$. For constant polarization $P_s$ aligned with the field, the polar phase gains $P_s\mathcal E V_{\mathrm O}$ per formula unit. With 50 µC/cm$^2$ and 3 MV/cm the gain is 31 meV. It is proportional to the field, so closing the gap to M at 300 K and zero pressure takes

$$\mathcal E=3\times\frac{61.4}{31.08}\approx5.9\ \text{MV/cm}.$$

This exceeds the rough breakdown field of 4 MV/cm assumed here. In this bulk estimate a field below breakdown does not bring O below M at 300 K and zero pressure. A difference of 10 in relative permittivity changes the energy by 0.8 meV at 3 MV/cm, which is small beside the polarization term.

Small grains are different. For a sphere of diameter $d$ the ratio of surface to volume is $6/d$. If the surface energy of M exceeds that of O by $\Delta\gamma$, the polar phase gains $6\Delta\gamma V_{\mathrm O}/d$ per formula unit. With $d=10$ nm and $\Delta\gamma=0.3$ J/m$^2$ this is 37 meV. This treats the two grains as having the same area. For the same number of formula units the M grain has about 2.6% more area, which adds a further 4 to 7 meV in favour of O if the surface energy of O is 1 to 2 J/m$^2$. Equal biaxial tension $\sigma$ in the film plane has the hydrostatic part $P=-2\sigma/3$. For 2 GPa it costs the denser O phase

$$-\tfrac23\sigma\,(V_{\mathrm O}-V_{\mathrm M})\approx11\ \text{meV}.$$

The direction-dependent part of the strain energy is not included, and its sign and size depend on orientation. It is not small: the M–O transformation removes a monoclinic shear of about 9°, and with approximate lattice parameters the total work of 2 GPa biaxial tension on O relative to M ranges from roughly −30 to +50 meV as the film normal is varied.

These figures can be set beside the real material. Bulk hafnia is monoclinic under ordinary conditions, becomes tetragonal at roughly 2000 K, and forms a non-polar orthorhombic phase under several gigapascals. The inputs were chosen roughly in that regime, but $E_{\mathrm T}=150$ meV is a latent heat of 14.5 kJ/mol, while reported calorimetric values for the M–T transition are nearer 8 kJ/mol, or 85 meV. With $E_{\mathrm T}=85$ meV, $S_{\mathrm T}=0.0425$ meV/K and unchanged volumes, the numerator of $T^*$ is $-110.5+110.5=0$ and O loses its positive-temperature field; with $V_{\mathrm T}=-1.1$ Å$^3$ instead, $T^*$ is about 930 K. Whether O has a field at positive temperature among M, O and T thus depends on the inputs. Ferroelectric hafnia can be made as films about 10 nm thick, for example doped or alloyed with zirconia. The assumed 50 µC/cm$^2$ is high for the remanent polarization of a polycrystalline film, and a smaller aligned polarization reduces the field gain in proportion. The surface-energy step and the expansion mismatch are assumed values. The terms $6\Delta\gamma V_{\mathrm O}/d$ and $PV_{\mathrm T}\alpha T$ are proportional to them; the area correction and the $B_iV_i\alpha_i^2T^2/2$ terms are not.

The assumption that films break most clearly is that of a large, unstressed, field-free crystal. For a 10 nm grain with fully aligned polarization, the surface and field terms together come to about 68 meV, more than the 61 meV gap between O and M at 300 K. The tension cost brings the sum down to about 58 meV, just below the gap, while the area difference of the grains would lift it to 62 to 65 meV, just above. These sums use favourable choices. A columnar grain 10 nm thick and 20 to 30 nm wide has a surface gain of only 25 to 21 meV, and a randomly oriented polar axis halves the mean field gain to about 16 meV; either change puts the sum below the gap. The orientation-dependent stress term is larger than the margins quoted and can have either sign. With inputs this rough, the estimate does not settle whether O or M is lower in a small grain under field, and it leaves A and T out of the comparison.

The gain from the applied field disappears when the voltage is removed. If the electrodes screen the polarization imperfectly, a depolarizing field remains and works against O. For a shorted single-domain film 10 nm thick, with relative permittivity 30, 50 µC/cm$^2$, and a series layer whose thickness divided by its relative permittivity is 0.01 to 0.1 nm, the cost is roughly 3 to 22 meV per formula unit and the depolarizing field 0.6 to 4.3 MV/cm. The upper end exceeds the breakdown field assumed above, so a single domain of full polarization is not a realistic state there. The same layer also acts under bias: with 3 V across the 10 nm film, the net gain of O over M falls from 31 meV to between about 27 and 1 meV. Retention of the polar phase then depends on the remaining energy differences and on the barriers to transformation, which equilibrium Gibbs energies do not contain. The numerical output collects the values for the linear model and for the compression, vibration, $PV_{\mathrm T}\alpha T$, field, equal-area surface and tension terms. It does not list the full-expansion triple points, the area correction, the depolarization figures, the shifted-O and cotunnite cases of part (h), or the ranges given for the vibrational spectrum, the stress orientation, the grain shape and the alternative energy of T.

## Values computed for the example and the checks

```
Rough inputs in the regime of hafnia, per formula unit, relative to M
M: E = 0 meV, S = 0.000 meV/K, V = 0.00 A^3
O: E = 65 meV, S = 0.012 meV/K, V = -1.30 A^3
T: E = 150 meV, S = 0.075 meV/K, V = -1.70 A^3
A: E = 35 meV, S = 0.008 meV/K, V = -1.35 A^3
Volume of M = 34.5 A^3; 1 GPa = 6.2415 meV/A^3
D for M, O, T = 0.0771 meV A^3/K
Triple point M-O-T: T = 1096.0 K, P = 6.390 GPa
Triple point P = 39.883 meV/A^3
Common G at triple point, relative to M = -0.000 meV
Slope dP/dT of M-O line = -1.479 MPa/K
Slope dP/dT of O-T line = -25.234 MPa/K
Slope dP/dT of M-T line = -7.068 MPa/K
Angle scales: 1000 K and 10 GPa
Wedge angle of M = 153.16 deg
Wedge angle of O = 59.97 deg
Wedge angle of T = 146.87 deg
M lowest by 10 meV at 1147.9 K, 5.081 GPa
O lowest by 10 meV at 875.5 K, 7.949 GPa
T lowest by 10 meV at 1264.6 K, 6.141 GPa
O above M at 300 K, P = 0: 61.40 meV
M-O equality at 300 K: P = 7.567 GPa
M-T equality at P = 0: T = 2000.0 K
Least excess of O for T >= 0, P = 0: 41.00 meV
Weights of M, A, T at the O point = 0.0542, 0.8796, 0.0662
O needs energy below 40.71 meV to appear beside M, A, T
Least excess of O in whole plane with A = 24.29 meV
Triple point M-A-T: 1631.5 K, 2.605 GPa
Neglected effects, rough inputs and sizes
Bulk moduli M, O, T = 190, 220, 200 GPa
Compression at M-O-T triple point: O-M 3.91 meV, T-M 2.24 meV
Mean vibrational quantum of M = 40 meV
Vibrational correction at 300 K: O-M -0.68 meV, T-M -3.94 meV
Extra volume expansion of T = 1.0e-05 1/K
Expansion term of T at triple point = 14.34 meV
Triple point with these three effects: 1334 K, 6.52 GPa
Polarization = 50 uC/cm2, field = 3.0 MV/cm
Field energy gain of O = 31.08 meV
Field closing O-M gap at 300 K = 5.93 MV/cm
Rough breakdown field = 4.0 MV/cm
Dielectric term, permittivity step 10: 0.83 meV
Grain diameter = 10 nm, surface step = 0.3 J/m2
Surface energy difference = 37.30 meV
Film tension 2.0 GPa, hydrostatic cost of O = 10.82 meV
```
